# Why ring-polymer sampling slows as the number of beads grows: a numerical check

```python
"""Why naive ring-polymer sampling slows as the number of beads P grows.

Result under test: the ring springs have frequencies w_k = 2 w_P sin(k pi/P),
w_P = P/(beta hbar), so stiffness spans about P^2/pi^2 and frequency P/pi.
At large P the zigzag mode follows anharmonic centroid motion adiabatically:
the energy it borrows falls as P^-2 and the ripple of its action as P^-3.
Units: hbar = m = omega_0 = 1.  Bead potential V = q^2/2 + g q^4/4.
The ring is sampled at the temperature P/beta.
"""
import numpy as np
from scipy.integrate import solve_ivp

BETA = 8.0


def neighbours(P):
    j = np.arange(P)
    return (j - 1) % P, (j + 1) % P


def make_acceleration(P, g):
    left, right = neighbours(P)
    spring = (P / BETA) ** 2

    def acceleration(q):
        return -spring * (2 * q - q[left] - q[right]) - q - g * q ** 3
    return acceleration


def ring_modes(P):
    """Orthonormal real Fourier vectors (columns), mode index, frequency."""
    j = np.arange(P)
    columns, index = [np.ones(P) / np.sqrt(P)], [0]
    for k in range(1, P // 2):
        angle = 2 * np.pi * k * j / P
        columns += [np.sqrt(2 / P) * np.cos(angle),
                    np.sqrt(2 / P) * np.sin(angle)]
        index += [k, k]
    columns.append((-1.0) ** j / np.sqrt(P))
    index.append(P // 2)
    index = np.array(index)
    return np.array(columns).T, index, 2 * P / BETA * np.sin(np.pi * index / P)


def verlet_radius(P, dt):
    """Spectral radius of one velocity-Verlet step of the harmonic ring."""
    acc = make_acceleration(P, 0.0)
    start = np.eye(2 * P)
    q, v = start[:P], start[P:]
    half = v + 0.5 * dt * acc(q)
    q_new = q + dt * half
    v_new = half + 0.5 * dt * acc(q_new)
    return np.abs(np.linalg.eigvals(np.vstack([q_new, v_new]))).max()


def heat_bath_sweeps(P):
    """Relaxation time, in sweeps, of odd-even single-bead heat-bath moves."""
    left, right = neighbours(P)
    spring = (P / BETA) ** 2
    mean = np.eye(P)
    for parity in (0, 1):
        conditional = spring * (mean[left] + mean[right]) / (2 * spring + 1)
        mean[parity::2] = conditional[parity::2]
    return -1 / np.log(np.abs(np.linalg.eigvals(mean)).max())


print("Units: hbar = m = omega_0 = 1")
print(f"beta = {BETA:.1f} [1/(hbar omega_0)]")

# Stiffness range, time-step limit and local-sampling cost
print("P | stiffness max/min | P^2/pi^2 | frequency max/min |"
      " min Verlet steps per slow period | heat-bath sweeps | P^2/beta^2")
for P in (8, 16, 32, 64, 128):
    left, right = neighbours(P)
    identity = np.eye(P)
    spring_matrix = (P / BETA) ** 2 * (
        2 * identity - identity[left] - identity[right])
    stiffness = np.linalg.eigvalsh(spring_matrix)
    assert np.allclose(stiffness, np.sort(ring_modes(P)[2] ** 2),
                       atol=1e-9 * stiffness[-1])
    ratio = stiffness[-1] / stiffness[1]
    assert abs(ratio / (P / np.pi) ** 2 - 1) < 4 / P ** 2 * np.pi ** 2 / 6
    omega_top = np.sqrt(1 + (2 * P / BETA) ** 2)
    if P <= 64:
        assert abs(verlet_radius(P, 1.98 / omega_top) - 1) < 1e-6
        assert verlet_radius(P, 2.02 / omega_top) > 1.1
    sweeps = heat_bath_sweeps(P)
    mu = 2 * (P / BETA) ** 2 / (2 * (P / BETA) ** 2 + 1)
    assert abs(sweeps * (-2 * np.log(mu)) - 1) < 1e-6
    if P >= 32:
        assert abs(sweeps / (P / BETA) ** 2 - 1) < 0.03
    print(f"{P:3d} | {ratio:8.2f} | {(P / np.pi) ** 2:8.2f} | "
          f"{np.sqrt(ratio):6.2f} | {np.pi * omega_top:7.2f} | "
          f"{sweeps:7.2f} | {(P / BETA) ** 2:7.2f}")
P = 32
_, _, w = ring_modes(P)
print(f"P=32: lowest internal frequency = {w[1]:.4f} omega_0, "
      f"2 pi/beta = {2 * np.pi / BETA:.4f} omega_0")
print(f"P=32: highest internal frequency = {w[-1]:.4f} omega_0")

# What is lost if the internal modes stay empty (harmonic well)
ring_q2 = np.sum(1 / (1 + w ** 2)) / BETA
exact_q2 = 0.5 / np.tanh(BETA / 2)
assert abs(ring_q2 / exact_q2 - 1) < 0.01
print(f"harmonic <q^2>: collapsed ring {1 / BETA:.4f}, 32 beads "
      f"{ring_q2:.4f}, exact quantum {exact_q2:.4f} [hbar/(m omega_0)]")

# One global Nose-Hoover thermostat leaves an empty harmonic mode empty
P = 8
modes, index, w = ring_modes(P)
acc = make_acceleration(P, 0.0)
temperature = P / BETA
thermostat_mass = P * temperature
cold = 5                                   # the cosine mode with k = 3
mode_velocity = np.full(P, np.sqrt(2 * temperature))
mode_velocity[cold] = 0.0


def global_thermostat(t, s):
    q, v, xi = s[:P], s[P:2 * P], s[2 * P]
    twice_kinetic = v @ v
    return np.concatenate([v, acc(q) - xi * v,
                           [(twice_kinetic - P * temperature)
                            / thermostat_mass, twice_kinetic]])


duration = 400.0
run = solve_ivp(global_thermostat, (0, duration),
                np.concatenate([np.zeros(P), modes @ mode_velocity, [0, 0]]),
                method="DOP853", rtol=1e-9, atol=1e-11,
                t_eval=np.linspace(0, duration, 4001))
assert run.success
measured_temperature = run.y[-1, -1] / (duration * P)
cold_q, cold_v = modes[:, cold] @ run.y[:P], modes[:, cold] @ run.y[P:2 * P]
cold_energy = 0.5 * (cold_v ** 2 + (1 + w[cold] ** 2) * cold_q ** 2)
assert abs(measured_temperature / temperature - 1) < 0.02
assert cold_energy.max() < 1e-6 * temperature
print(f"global thermostat, P=8, k={index[cold]} mode empty at start, "
      f"duration {duration:.0f}/omega_0:")
print(f"  kinetic temperature / target = {measured_temperature/temperature:.4f}")
print(f"  largest energy of empty mode / target = "
      f"{cold_energy.max() / temperature:.1e}")

# Zigzag mode and centroid in the anharmonic well, full ring dynamics
x_start, duration = 1.0, 100.0
print(f"anharmonic ring g = 1, centroid start {x_start:.1f}, zigzag energy "
      f"per bead {1 / BETA:.4f} hbar omega_0, duration {duration:.0f}/omega_0")
print("P | energy swing of zigzag mode | adiabatic formula |"
      " action ripple | ripple formula")
swing, ripple = {}, {}
for P in (2, 4, 8, 16, 32, 64):
    acc = make_acceleration(P, 1.0)
    sign = (-1.0) ** np.arange(P)
    start = np.concatenate([np.full(P, x_start), np.sqrt(2 / BETA) * sign])
    run = solve_ivp(lambda t, s: np.concatenate([s[P:], acc(s[:P])]),
                    (0, duration), start, method="DOP853",
                    rtol=1e-10, atol=1e-12,
                    t_eval=np.linspace(0, duration, 10001))
    assert run.success
    q, v = run.y[:P], run.y[P:]
    x, y = q.mean(axis=0), sign @ q / P
    x_dot, y_dot = v.mean(axis=0), sign @ v / P
    assert np.abs(q - x - np.outer(sign, y)).max() < 1e-6
    omega2 = (2 * P / BETA) ** 2 + 1 + 3 * x ** 2
    energy = 0.5 * (y_dot ** 2 + omega2 * y ** 2)
    action = energy / np.sqrt(omega2)
    swing[P] = energy.max() / energy.min() - 1
    base = (2 * P / BETA) ** 2 + 1
    swing_formula = np.sqrt((base + 3 * x_start ** 2) / base) - 1
    ripple[P] = np.abs(action / action[0] - 1).max()
    ripple_formula = np.abs(6 * x * x_dot / (4 * omega2 ** 1.5)).max()
    if P >= 32:
        assert abs(swing[P] / swing_formula - 1) < 0.05
    if P == 64:
        assert abs(ripple[P] / ripple_formula - 1) < 0.15
    print(f"{P:3d} | {swing[P]:.5f} | {swing_formula:.5f} | "
          f"{ripple[P]:.6f} | {ripple_formula:.6f}")
assert swing[2] > 10 * swing[32]
assert 3.5 < swing[32] / swing[64] < 4.5
assert 6 < ripple[32] / ripple[64] < 10
print(f"from P=32 to 64: swing falls by {swing[32] / swing[64]:.2f}, "
      f"ripple by {ripple[32] / ripple[64]:.2f}")

# Under this smooth soft wave a stiff mode trades energy mainly within the
# stiff band; in a thermally excited ring soft modes do fill it, but slowly
P, k_stiff, dt, steps = 32, 15, 0.01, 40000
modes, index, w = ring_modes(P)
acc = make_acceleration(P, 1.0)
bead = np.arange(P)
pattern = np.cos(2 * np.pi * k_stiff * bead / P + np.pi / 4)
q = 0.3 + 0.8 * np.cos(2 * np.pi * bead / P)
v = np.sqrt(4 / BETA) * pattern
unit = pattern / np.linalg.norm(pattern)
omega2_stiff = 1 + (2 * P / BETA * np.sin(np.pi * k_stiff / P)) ** 2
band = index > P // 4
single, band_energy = [], []
force = acc(q)
for step in range(steps + 1):
    if step % 10 == 0:
        single.append(0.5 * ((unit @ v) ** 2 + omega2_stiff * (unit @ q) ** 2))
        a, a_dot = modes.T @ q, modes.T @ v
        band_energy.append(0.5 * np.sum(
            (a_dot ** 2 + (1 + w ** 2) * a ** 2)[band]))
    v = v + 0.5 * dt * force
    q = q + dt * v
    force = acc(q)
    v = v + 0.5 * dt * force
single = np.array(single) / single[0]
band_energy = np.array(band_energy) / band_energy[0]
assert single.min() < 0.5
assert np.abs(band_energy - 1).max() < 0.10
print(f"P=32, g=1, one k={k_stiff} mode excited, centroid 0.3, k=1 amplitude "
      f"0.8, duration {steps * dt:.0f}/omega_0:")
print(f"  lowest energy of that mode / start = {single.min():.4f}")
print(f"  energy of band k>{P // 4} / start: {band_energy.min():.4f} to "
      f"{band_energy.max():.4f}")

# Cure of the scale separation: mode masses proportional to stiffness
P, dt, steps = 64, 0.2, 1000
modes, index, w = ring_modes(P)
acc = make_acceleration(P, 1.0)
left, right = neighbours(P)
normal_draws = np.random.default_rng(7).normal(size=P)


def worst_energy_error(mode_mass):
    inverse_mass = (modes / mode_mass) @ modes.T
    mass = (modes * mode_mass) @ modes.T
    q = np.zeros(P)
    v = modes @ (normal_draws * np.sqrt(P / BETA / mode_mass))

    def total_energy():
        return (0.5 * v @ mass @ v + np.sum(q ** 2 / 2 + q ** 4 / 4)
                + 0.5 * (P / BETA) ** 2 * np.sum((q - q[right]) ** 2))
    initial, worst = total_energy(), 0.0
    for _ in range(steps):
        v = v + 0.5 * dt * inverse_mass @ acc(q)
        q = q + dt * v
        v = v + 0.5 * dt * inverse_mass @ acc(q)
        worst = max(worst, abs(total_energy() / initial - 1))
        if worst > 1e3:
            break
    return worst


error_physical = worst_energy_error(np.ones(P))
error_scaled = worst_energy_error(1 + w ** 2)
assert error_physical > 1e3
assert error_scaled < 0.05
print(f"P=64, g=1, time step {dt:.1f}/omega_0, up to {steps} steps:")
print(f"  relative energy error, physical masses: {error_physical:.1e} "
      "(run stopped above 1e3)")
print(f"  relative energy error, scaled masses: {error_scaled:.4f}")

# Cure of the ergodicity fault: friction and noise on every mode
friction = 1.0
print(f"Langevin friction {friction:.1f} omega_0 on every mode, harmonic well:")
for P in (8, 32, 128):
    stiffness_matrix = -make_acceleration(P, 0.0)(np.eye(P))
    drift = np.block([[np.zeros((P, P)), -np.eye(P)],
                      [stiffness_matrix, friction * np.eye(P)]])
    slowest = np.linalg.eigvals(drift).real.min()
    assert abs(slowest - friction / 2) < 1e-6
    print(f"  P={P}: slowest amplitude relaxation rate = {slowest:.4f} omega_0")

print("verified")
```

Printed output:

```
Units: hbar = m = omega_0 = 1
beta = 8.0 [1/(hbar omega_0)]
P | stiffness max/min | P^2/pi^2 | frequency max/min | min Verlet steps per slow period | heat-bath sweeps | P^2/beta^2
  8 |     6.83 |     6.48 |   2.61 |    7.02 |    1.23 |    1.00
 16 |    26.27 |    25.94 |   5.13 |   12.95 |    4.25 |    4.00
 32 |   104.09 |   103.75 |  10.20 |   25.33 |   16.25 |   16.00
 64 |   415.35 |   415.01 |  20.38 |   50.36 |   64.25 |   64.00
128 |  1660.38 |  1660.05 |  40.75 |  100.58 |  256.25 |  256.00
P=32: lowest internal frequency = 0.7841 omega_0, 2 pi/beta = 0.7854 omega_0
P=32: highest internal frequency = 8.0000 omega_0
harmonic <q^2>: collapsed ring 0.1250, 32 beads 0.4965, exact quantum 0.5003 [hbar/(m omega_0)]
global thermostat, P=8, k=3 mode empty at start, duration 400/omega_0:
  kinetic temperature / target = 0.9999
  largest energy of empty mode / target = 2.6e-27
anharmonic ring g = 1, centroid start 1.0, zigzag energy per bead 0.1250 hbar omega_0, duration 100/omega_0
P | energy swing of zigzag mode | adiabatic formula | action ripple | ripple formula
  2 | 6.32171 | 0.84391 | 0.817822 | 0.327736
  4 | 1.54368 | 0.58114 | 0.498543 | 0.192449
  8 | 0.53514 | 0.26491 | 0.255511 | 0.064465
 16 | 0.09384 | 0.08465 | 0.017942 | 0.012582
 32 | 0.02344 | 0.02282 | 0.002226 | 0.001834
 64 | 0.00586 | 0.00582 | 0.000264 | 0.000239
from P=32 to 64: swing falls by 4.00, ripple by 8.44
P=32, g=1, one k=15 mode excited, centroid 0.3, k=1 amplitude 0.8, duration 400/omega_0:
  lowest energy of that mode / start = 0.0371
  energy of band k>8 / start: 0.9793 to 1.0000
P=64, g=1, time step 0.2/omega_0, up to 1000 steps:
  relative energy error, physical masses: 8.9e+05 (run stopped above 1e3)
  relative energy error, scaled masses: 0.0101
Langevin friction 1.0 omega_0 on every mode, harmonic well:
  P=8: slowest amplitude relaxation rate = 0.5000 omega_0
  P=32: slowest amplitude relaxation rate = 0.5000 omega_0
  P=128: slowest amplitude relaxation rate = 0.5000 omega_0
verified
```
